Flat X–W bands and infinite transverse mass in the sp3s* model

**Symmetry fixes the form of the mass tensor**

Let X be the point k = (2π/a)(1,0,0) of a zinc-blende crystal, a the cubic lattice constant, and κ the wave vector measured from X. Spin is left out at first. Since (4π/a)(1,0,0) is a reciprocal lattice vector, X and −X are equivalent, and the following operations leave X in place:

C₂ about y: (κx, κy, κz) → (−κx, κy, −κz)

C₂ about z: (κx, κy, κz) → (−κx, −κy, κz)

S₄ about x: (κx, κy, κz) → (−κx, κz, −κy)

For a non-degenerate level E(κ), the first forbids terms κxκy and κyκz, the second forbids κxκz, and the third makes the coefficients of κy² and κz² equal. Linear terms vanish too: each component is reversed by a C₂ operation. Hence

E = E_X + ħ²κx²/(2m_l) + ħ²(κy² + κz²)/(2m_t) + higher orders.

A single number, 1/m_t, describes the transverse directions, and it can be read off along κy alone, which is the line from X to W = (2π/a)(1,1/2,0). Symmetry allows any value of it. That it vanishes is a property of the model.

**Model and theorem**

Each atom carries s, three p orbitals x, y, z, and an excited s-like orbital s*, written t in subscripts. The anion is a, the cation c. The assumptions are:

1. The orbitals are orthonormal, and couplings join nearest neighbours only.
2. The three p orbitals of an atom have equal energy.
3. There is no spin-orbit coupling.

The on-site energies are E_sa, E_pa, E_ta and E_sc, E_pc, E_tc. The couplings are V_ss, V_xx, V_xy, V_sp (s on a, p on c), V_ps (p on a, s on c), V_tp (s* on a, p on c) and V_pt (p on a, s* on c).

**Theorem.** (i) On the line k = (2π/a)(1,q,0) all ten levels are independent of q. (ii) If the lowest conduction level at X is non-degenerate, then 1/m_t = 0 there, and in the plane kx = 2π/a its dispersion begins no earlier than at fourth order:

E − E_X = C θy²θz² + higher orders, θi = k_i a/4.

**Lemma 1: the bond sums**

The four bonds from an anion point along (a/4)σ, with

σ = (1,1,1), (1,−1,−1), (−1,1,−1), (−1,−1,1).

Define

g0 = (1/4) Σ exp(iσ·θ), g_i = (1/4) Σ σ_i exp(iσ·θ).

An s–p coupling is proportional to the direction cosine of the bond, hence to σ_i, and changes sign when s and p exchange atoms. A coupling between different p orbitals i and j carries σ_iσ_j. Because σxσyσz = 1 on every bond, σxσy = σz, and so on cyclically. Therefore

⟨s_a|H|s_c⟩ = V_ss g0, ⟨i_a|H|i_c⟩ = V_xx g0,

⟨s_a|H|i_c⟩ = V_sp g_i, ⟨i_a|H|s_c⟩ = −V_ps g_i,

⟨x_a|H|y_c⟩ = V_xy gz, and cyclically, also with x and y exchanged.

For s*, replace V_sp by V_tp and V_ps by V_pt.

On the line, θx = π/2, θz = 0, and θy = θ = πq/2. Since exp(iσxπ/2) = iσx, the four phases, in the order listed, are

i e^{iθ}, i e^{−iθ}, −i e^{iθ}, −i e^{−iθ}.

They cancel in g0. Weighting them with σx makes all four signs positive, so gx = i cos θ. With σy they cancel again. With σz they give (1/4)·2i(e^{iθ} − e^{−iθ}) = −sin θ. Thus

g0 = 0, gx = i cos θ, gy = 0, gz = −sin θ.

Two consequences carry the proof:

|gx|² + |gz|² = 1, gx gz* + gz gx* = 2 Re(−i sin θ cos θ) = 0.

**Lemma 2: the matrix splits into constant blocks**

Form two combinations of cation p orbitals,

u_c = gx*|x_c⟩ + gz*|z_c⟩, v_c = gz*|x_c⟩ + gx*|z_c⟩.

By the two identities they are normalized and orthogonal. Their couplings are

⟨s_a|H|u_c⟩ = V_sp(|gx|² + |gz|²) = V_sp,

⟨s_a|H|v_c⟩ = V_sp(gx gz* + gz gx*) = 0,

⟨y_a|H|v_c⟩ = V_xy(|gz|² + |gx|²) = V_xy,

⟨y_a|H|u_c⟩ = V_xy(gz gx* + gx gz*) = 0.

The orbital s*_a behaves as s_a does, with V_tp. On the anion take

u_a = −(gx|x_a⟩ + gz|z_a⟩), v_a = gz|x_a⟩ + gx|z_a⟩.

In the same way u_a couples to s_c with V_ps and to s*_c with V_pt, v_a couples to y_c with V_xy, and the cross couplings vanish. All remaining interatomic elements contain g0 or gy and are zero. Because the p energies on one atom are equal, passing from x, z to u, v creates no on-site coupling. The blocks are

A = {s_a, s*_a, u_c}, B = {s_c, s*_c, u_a}, {y_a, v_c}, {y_c, v_a}.

None contains θ. Expanding the determinant of E − H in block A gives

(E − E_sa)(E − E_ta)(E − E_pc) = V_sp²(E − E_ta) + V_tp²(E − E_sa).

Block B follows by exchanging a with c, V_sp with V_ps, and V_tp with V_pt. Each two-state block gives

(E − E_pa)(E − E_pc) = V_xy².

**Proof of the theorem**

The ten roots do not depend on θ, so the ordered list of levels does not either. Eight valence electrons per cell fill four bands; the fifth level is the lowest conduction band, and it is constant. This proves (i).

For (ii), a non-degenerate level is an analytic function of κ near X. Let F(θy,θz) = E − E_X in the plane κx = 0. By (i), F(θy,0) = 0, and by S₄ also F(0,θz) = 0. Every term in the power series of F therefore contains both variables. With κx = 0 the two C₂ operations make F even in each variable, so every term contains θy²θz². The second derivatives vanish, which is 1/m_t = 0. ∎

Physically, moving along the line rotates the p combination to which an anion s orbital couples, but changes neither the strength of the coupling nor the energy of the combination. The band is not flat in all transverse directions: where ky and kz both change, it can disperse at fourth order.

The argument did not restrict θ to the segment ending at W. The line continues to q = 1, and (1,1,0) differs from (0,0,−1) by the reciprocal lattice vector (1,1,1), in units of 2π/a. Lines of constant energy thus connect the three X points.

**Proposition: the longitudinal mass**

Suppose E_X is the middle root of A, as in the example below, and is non-degenerate. On the line Γ–X put θx = π/2 + ξ. With ky = kz = 0 the bond sums are

g0 = cos θx = −sin ξ, gx = i sin θx = i cos ξ, gy = gz = 0.

Keep the basis belonging to X, u_c = −i|x_c⟩ and u_a = −i|x_a⟩. The y and z orbitals separate from the rest. The couplings inside A and B are multiplied by cos ξ, while g0 joins A to B. Let (s_a, t_a, p_c) be the real normalized eigenvector of A at X, and (s_c, t_c, p_a) that of a level E_B of B. The coupling between them is −M_B sin ξ, with

M_B = s_a s_c V_ss + p_c p_a V_xx.

To order ξ², cos ξ − 1 = −ξ²/2, and the first-order shift within A is

−(ξ²/2)·2p_c(V_sp s_a + V_tp t_a) = −ξ² w(E_X − E_pc), w = p_c².

The last step uses the third row of the eigenvalue equation, V_sp s_a + V_tp t_a = (E_X − E_pc)p_c. Adding the second-order effect of B gives E − E_X = Kξ², where

K = −w(E_X − E_pc) + Σ_B M_B²/(E_X − E_B).

Since ξ = κx a/4, equating Kξ² to ħ²κx²/(2m_l) yields

m_l = 8ħ²/(K a²).

Nothing forces K to vanish. A B level just above E_X contributes a negative term; if this dominates, X becomes a maximum along Γ–X and the minimum lies away from it.

**Worked example**

The parameters, in eV, are rounded values in the rough regime of AlAs, but not a fit to it:

E_sa = −7.5, E_pa = 1.0, E_ta = 7.5

E_sc = −1.2, E_pc = 3.6, E_tc = 6.7

V_ss = −6.7, V_xx = 1.9, V_xy = 4.3

V_sp = 5.1, V_ps = 5.5, V_tp = 4.5, V_pt = 3.0

The lattice constant is 0.57 nm. V_pt has been chosen weak to favour a conduction minimum at X.

The levels at X are −9.654, 2.330 and 10.925 eV from A, −6.005, 3.845 and 8.660 eV from B, and −2.192 and 6.792 eV, each twice. The fifth is the middle root of A. Dividing the cubic equation by (E − E_sa)(E − E_ta) verifies it:

E − E_pc = 2.3296 − 3.6 = −1.2704

5.1²/(2.3296 + 7.5) + 4.5²/(2.3296 − 7.5) = 2.6461 − 3.9165 = −1.2704

The valence top at Γ is −0.002 eV, so the X level lies 2.33 eV above it. The corresponding conduction levels at L and Γ lie at 2.78 and 3.06 eV. Meshes with 24 and 32 divisions along each reciprocal vector found no conduction energy below that at X beyond rounding error.

Diagonalizing the matrix built bond by bond gives a conduction-band width of 7×10⁻¹⁵ eV between X and W, which is rounding error. A comparison of all ten levels on the line with the block equations, for thirty random parameter sets with all thirteen values between −8 and 8 eV, left a largest level error of 7×10⁻¹⁴ eV.

For the longitudinal mass, the first two rows of the eigenvalue equation give s_a/p_c = 5.1/9.830 = 0.519 and t_a/p_c = −4.5/5.170 = −0.870, so

w = 1/(1 + 0.519² + 0.870²) = 0.493.

The first part of K is −0.4934 × (−1.2704) = 0.627 eV. In the second part the lowest B level contributes +0.865 eV, the middle one −0.353 eV, and the highest a negligible amount, in total 0.512 eV. Thus K = 1.14 eV, in agreement with finite differences of the full matrix, and m_l = 1.65 m0.

Along κy = κz, finite differences give an exponent of 4.00 and C = 2.16 eV. At U = (2π/a)(1,1/4,1/4), where θy = θz = π/8, the quartic term gives 2.16 × (π/8)⁴ = 0.051 eV; the full matrix gives 0.052 eV.

**What removes the flatness**

Let a small term δ act on the cation p shell. To first order it moves the band by w⟨u|δ|u⟩, with u = (−i cos θ, 0, −sin θ) in the basis x, y, z. Three cases relax in turn assumption 2, assumption 3 and the nearest-neighbour part of assumption 1. Orthonormality is not essential: nearest-neighbour overlaps carry the same bond sums, so the overlap matrix splits into the same constant blocks and the levels stay flat.

*Unequal p energies.* If p_z on the cation is raised by D, the shift is

ΔE = wD sin²θ.

Near X this is wDθ², so the mass along y becomes finite. Such a term also removes the equivalence of y and z.

*Spin-orbit coupling.* Write it as (Δ_c/3)L·σ, where σ now denotes the Pauli matrices; L·σ is 1 for j = 3/2 and −2 for j = 1/2, so the free p shell splits by Δ_c. With (L_i)_jk = −iε_ijk,

⟨u|L_y|u⟩ = 2 Re(i u_x* u_z) = 2 sin θ cos θ = sin 2θ.

The averages of L_x and L_z vanish because u has no y component. The spin pair therefore splits as

ΔE = ±w(Δ_c/3) sin 2θ.

This is linear in θ near X and gives no mass there at first order. The anion shell does not enter at this order, since block A contains no anion p orbital. For Δ_c = 0.03 eV the formula gives ±0.493 × 10 meV = ±4.93 meV at W; the full matrix, including an anion splitting of 0.30 eV, gives ±4.94 meV.

*Second neighbours.* Let cation p orbitals on neighbouring cations have a σ coupling V and no π coupling. For the twelve vectors of type (a/2)(±1,±1,0), the sum of V nnᵀ exp(ik·R), with n the unit vector along R, has on the line

T_xx = −2V(1 + cos 2θ), T_zz = −2V(1 − cos 2θ), T_xz = 0.

Hence

⟨u|T|u⟩ = −2V[1 + cos 2θ(cos²θ − sin²θ)] = −2V(1 + cos²2θ).

Measured from X, the band moves by

ΔE = 2wV sin²2θ ≈ 8wVθ²,

and replacing K by 8wV in the mass formula gives

m_t = ħ²/(wVa²).

For V = 0.20 eV this is 2.38 m0, against 2.32 m0 from the full matrix.

**The diamond case**

With identical atoms, A and B have the same roots. Part (i) survives, but the conduction level at X is now a degenerate pair. Along Γ–X the coupling −M sin ξ acts between equal energies, and

E − E_X ≈ ±Mξ.

For M ≠ 0 the dispersion is linear and no ordinary mass tensor exists at X. The lower branch falls from X towards Γ, so the minimum lies elsewhere. For a homopolar set with E_s = −4.2, E_p = 1.7, E_s* = 6.7, V_ss = −8.3, V_xx = 1.7, V_xy = 4.6, V_sp = 5.7 and V_s*p = 5.4 eV, again with a = 0.57 nm, the minimum on Γ–X is at 0.731 of the distance to X, 0.46 eV below the X level. Its transverse mass is finite, 1.4 m0. The theorem concerns the X–W line, not a valley displaced from it.

**Consequences for transport, and the real material**

A rough transverse mass for the X valleys of AlAs is 0.2 m0. It is an input here. The comparisons below set the model band against three ellipsoidal X valleys that keep m_l = 1.65 m0 and take this transverse mass.

At 300 K, where the thermal energy is 25.9 meV, summing Boltzmann factors over the zone gives an effective density of states of 2.2×10²¹ cm⁻³ for the flat-band model. Ellipsoids with m_t = 0.2 m0 give 1.9×10¹⁹ cm⁻³, smaller by a factor of 112. The zone sum uses the full band, whose longitudinal curvature also changes away from X; the effect of this is modest but depends on how the connected valleys are divided. With the longitudinal dispersion held parabolic at 1.65 m0 and each valley given the square |ky|, |kz| ≤ π/a of the plane kx = 2π/a, the sum rises by about 8 % and the factor becomes 122; with the zone face |ky| + |kz| ≤ π/a instead, the sum falls by about 4 % and the factor becomes 108. At an electron density of 10¹⁸ cm⁻³ the gas is non-degenerate in both cases, with ratios to the effective density of 0.0005 and 0.05. The Fermi level of the model is nevertheless too low by 25.9 × ln 112 ≈ 122 meV relative to the ellipsoids.

The conductivity mass at the band edge, averaged over three equally filled valleys, is

m_σ = 3/(1/m_l + 2/m_t).

It is 3m_l = 4.9 m0 for the flat band and 0.28 m0 for m_t = 0.2 m0. The first value is not a thermal average, since carriers at 300 K also reach the quartic region and the lines between the valleys. The Boltzmann average over the model band, ħ²k_BT/⟨(∂E/∂kx)²⟩, is about 3.2 m0 at 300 K.

In a hard-wall well of width L = 5 nm, confined along a transverse axis of the valley, the effective-mass ground-state energy is π²ħ²/(2m_tL²). It is 75 meV for 0.2 m0 and zero for the flat band.

The gap of 2.33 eV is of the right size for AlAs, and the longitudinal mass is more than one and a half times a rough 1 m0. The separation of 1.5 eV between the two lowest X conduction levels is far too wide. Since the upper one, from B, lies below E_tc, a larger V_pt would push it down towards E_X. The energy denominator then shrinks and M_B² grows, so the negative term in K becomes larger. With the other parameters fixed, K changes sign near V_pt = 4.5 eV, where the separation is still 0.6 eV; at 5.0 eV the separation is 0.33 eV and the minimum on Γ–X lies at 0.83 of the distance to X, 0.04 eV below the X level. Real crystals break the restriction to nearest neighbours and to five orbitals per atom. The second-neighbour term above gives 2.3 m0 for 0.20 eV, still an order of magnitude too heavy. Scaling the first-order result to 0.2 m0 would require about 2.4 eV, beyond the range where that estimate can be trusted. Further orbitals are not treated quantitatively here, but they can remove the flatness even with nearest-neighbour couplings only: an anion d orbital of x²−y² type couples to cation p_x and p_y but not to p_z, so its coupling to u_c varies as cos²θ along the line. For transport in X valleys, the nearest-neighbour sp³s* model may be fitted to band energies at X, although in this parameter set narrowing the separation of the two X levels through V_pt moves the minimum off X. It does not supply transverse confinement, density of states or conductivity mass for a valley at X.

Calculated quantities

```
Inputs (eV): Esa=-7.5, Epa=1.0, Eta=7.5, Esc=-1.2, Epc=3.6, Etc=6.7
Inputs (eV): Vss=-6.7, Vxx=1.9, Vxy=4.3, Vsp=5.1, Vps=5.5, Vtp=4.5, Vpt=3.0
Lattice constant: 0.57 nm
Random-parameter test, largest level error: 6.6e-14 eV
Block A levels (eV): [-9.6543  2.3296 10.9247]
Block B levels (eV): [-6.0045  3.8446  8.6599]
Block Q levels, each twice (eV): [-2.1922  6.7922]
Valence top at Gamma: -0.0022 eV
Conduction level at X above valence top: 2.3318 eV
Conduction level at Gamma above valence top: 3.0557 eV
Conduction level at L above valence top: 2.7816 eV
Lowest sampled conduction energy minus X level: -4.44e-15 eV
Band width from X to W: 7.1e-15 eV
Energy at q=(1,0.3,0.1) minus X level: 12.235 meV
Largest transverse Hessian element: 2.2e-11 eV/rad^2
Largest transverse inverse mass: 5.9e-12 1/m0
Cation p weight w: 0.4934
Longitudinal K, first part: 0.6268 eV
Longitudinal K, second part: 0.5115 eV
Longitudinal K, formula: 1.1384 eV
Longitudinal K, finite difference: 1.1385 eV
Longitudinal mass: 1.648 m0
Exponent along transverse diagonal: 4.0044
Quartic coefficient C: 2.162 eV/rad^4
Energy at U=(1,1/4,1/4) minus X level: 51.85 meV
Spin-orbit inputs, anion and cation: 0.30, 0.03 eV
Half spin splitting at W, full matrix: 4.937 meV
Half spin splitting at W, formula: 4.934 meV
Second-neighbour pp-sigma input: 0.20 eV
Its transverse mass, full matrix: 2.324 m0
Its transverse mass, first order: 2.377 m0
Homopolar inputs Es,Ep,Es*,Vss,Vxx,Vxy,Vsp,Vs*p (eV): [-4.2, 1.7, 6.7, -8.3, 1.7, 4.6, 5.7, 5.4]
Homopolar minimum on Gamma-X: q = 0.7314 (2 pi/a)
Homopolar minimum below its X level: 0.4616 eV
Homopolar transverse mass at that minimum: 1.445 m0
Temperature: 300 K, thermal energy: 25.85 meV
Rough realistic transverse mass (input): 0.20 m0
Effective density of states, model: 2.174e+21 cm^-3
Same on the coarser zone grid: 2.174e+21 cm^-3
Effective density of states, ellipsoids: 1.933e+19 cm^-3
Ratio model to ellipsoids: 112.45
Electron density (input): 1.0e+18 cm^-3
Density over Nc, model: 0.0005
Density over Nc, ellipsoids: 0.0517
Conductivity mass, flat model: 4.945 m0
Conductivity mass, rough transverse mass: 0.283 m0
Well width (input): 5.0 nm
Confinement energy missed by flat band: 75.2 meV
```
